The Primakoff Zeff⁴ law and where muon capture equals decay

**Result**

A muon in the 1s orbit of a nucleus with Z protons can decay, or be captured through μ⁻ + p → n + ν. The capture rate is proportional to the overlap of the muon density with the proton density,

I = ∫ |φ(r)|² ρ_p(r) d³r = Zeff⁴/(π a³),  ∫ ρ_p d³r = Z,

where a is the muonic Bohr length. The second equality defines Zeff, and Zeff = Z for a point nucleus. Relative to free decay,

Λc/Λ0 = 96π α³ V²(1+3g²) · W/(mc)² · (m_r/m)³ · Zeff⁴.

Here m and m_r are the muon mass and reduced mass, V is the quark mixing factor, g the axial coupling, and W the squared neutrino momentum averaged over the protons, with forbidden final states counted as zero and each allowed one weighted by a recoil factor derived below. For equal numbers of protons and neutrons, a Fermi-gas estimate of W makes the ratio one at Z ≈ 11. The overlap law alone does not fix this number: without Pauli blocking the same estimate gives Z ≈ 7.

The algebra uses atomic units, ħ = e = m_e = 1 and c = 1/α, so a = 1/m_r. Numbers are in eV and angstrom.

**Back of the envelope**

The 1s density at a point nucleus is Z³/(πa³), and there are Z protons to capture the muon. This gives Z⁴.

The prefactor 96πα³V²(1+3g²) is 6.44×10⁻⁴ for the rounded couplings V = 0.97 and g = 1.27. The neutrino carries about 0.8 of the muon rest energy, which gives a factor 0.64. Most final neutron states are already occupied, and about 0.27 of the transitions remain. Hence

Λc/Λ0 ≈ 6.44×10⁻⁴ × 0.64 × 0.27 × Z⁴ ≈ 1.1×10⁻⁴ Z⁴,

which equals one at Z ≈ 10. The derivation below supplies the prefactor and the blocking, and adds nuclear size and recoil.

**The weak strength of one proton**

The contact interaction is (GV/√2)[ν̄γ^μ(1−γ5)μ][n̄γ_μ(1−gγ5)p]. For slow nucleons its leading parts are the time component of the vector current, which acts as 1 on the nucleon spin, and the space components of the axial current, which act as gσ. The amplitude is

T = (GV/√2)(j₀ + g j·σ),  j₀ = u_ν†(1−γ5)u_μ,  j_i = u_ν†α_i(1−γ5)u_μ.

Averaging over the proton spin and summing over the neutron spin uses Tr σ_i = 0 and Tr σ_iσ_k = 2δ_ik. The cross terms vanish, leaving |j₀|² + g²|j|².

A slow muon has u_μ = (χ, 0), so (1−γ5)u_μ = (χ, −χ). A left-handed neutrino has u_ν = (η, −η)/√2, where η is a unit spinor antiparallel to its momentum. Therefore

j₀ = √2 η†χ,  j_i = −√2 η†σ_iχ.

The average over the two muon spins gives 1 for |j₀|², and η†(σ₁²+σ₂²+σ₃²)η = 3 for |j|². Thus

⟨|T|²⟩ = G²V²(1+3g²)/2.

Induced weak couplings and nucleon form factors are left out.

**From one proton to the nucleus**

Treat the nucleus as a locally uniform Fermi gas. A proton of momentum p becomes a neutron of momentum p + q′, where q′ is the momentum given to the nucleon; its magnitude q equals that of the neutrino. Different p lead to different final states, so their rates add. Both neutron spin states are occupied alike, so the spin sum for an allowed transition is that of a free nucleon.

Let S(q,ω) be the number of allowed transitions per proton and per unit of excitation energy ω. The golden rule gives, per proton and per unit muon density,

2π ∫ [4πq²dq/(2π)³] ⟨|T|²⟩ S(q, E0−cq) = [G²V²(1+3g²)/(2π)] ∫ q² S(q, E0−cq) dq.

Define W = c ∫ q² S(q, E0−cq) dq. A free, infinitely heavy proton would have S = δ(ω) and W = (E0/c)². Summing over volume elements, each with ρ_p d³r protons and muon density |φ|², gives

Λc = G²V²(1+3g²) W I/(2πc).

This is the step that produces the overlap. It assumes that W is the same throughout the nucleus, which holds in this model because the density is uniform. The available energy is E0 = mc² − B − Δ, where B is the muon binding energy and Δ the energy from the parent to the daughter nuclear ground state.

**The overlap for a finite nucleus**

Take a uniform sphere of radius R and set x = ZR/a. If P_in is the probability of finding the muon inside, then I = Z P_in/(4πR³/3). Multiplication by πa³ gives

Zeff⁴/Z⁴ = 3P_in/(4x³).

For small x this can be found by hand. Measure length in a/Z, with t = Zr/a, and energy in Z²m_r. Inside the sphere the potential is v = −(3−t²/x²)/(2x). The energy term is smaller than v by a factor of order x, so to first order ∇²φ = 2vφ₀, where φ₀ is the value at the centre. Since ∇²t² = 6 and ∇²t⁴ = 20t²,

φ = φ₀[1 − t²/(2x) + t⁴/(20x³)],  t < x.

Outside, near the nucleus, the solution is the point-nucleus function plus a small irregular part,

φ = N(1 − t + b/t).

At t = x the inner slope is φ₀(−1+1/5) = −4φ₀/5 and the outer slope is N(−1−b/x²). To lowest order φ₀ = N, so b = −x²/5. Equality of the values then gives

φ₀(1 − 9x/20) = N(1 − 6x/5),  hence φ₀ = N(1 − 3x/4).

Because b is of order x², N² keeps its point value 1/π to first order in x. Over the sphere ⟨t²⟩ = 3x²/5 and ⟨t⁴⟩ = 3x⁴/7, so

⟨φ²⟩ = φ₀²[1 − ⟨t²⟩/x + ⟨t⁴⟩/(10x³)] = φ₀²(1 − 39x/70).

With φ₀² = N²(1 − 3x/2), the result is

Zeff⁴/Z⁴ = 1 − 3x/2 − 39x/70 = 1 − 72x/35.

Part of the loss comes from averaging over the sphere, and part from the weaker attraction inside it.

The opposite limit is x ≫ 1. Near the centre the potential is harmonic, t²/(2x³) plus a constant, with oscillator length x^(3/4). This is much smaller than x, so P_in → 1. With R = r0A^(1/3) and A = 2Z,

Zeff⁴ → 3Za³/(4R³) = 3a³/(8r0³).

The overlap stops growing: with the muon entirely inside, I is simply the proton density, which is the same for all Z in this model. In this nonrelativistic model with N = Z, the Z⁴ law is therefore a small-x law.

**Pauli blocking and recoil**

The density of a gas with N = Z fixes its Fermi momentum through Z/(4πR³/3) = k_F³/(3π²), so k_F = (9π/8)^(1/3)/r0.

The allowed fraction at fixed q is the part of the Fermi sphere that leaves the sphere when shifted by q. The overlap of the two spheres consists of two caps of height h = k_F − q/2, each of volume πh²(3k_F−h)/3. With y = q/k_F, the overlapping fraction is

(1−y/2)²(1+y/4) = 1 − 3y/4 + y³/16,

and the allowed fraction is 3y/4 − y³/16.

Energy conservation needs the distribution in ω as well. A transition costs

ω = [(p+q′)² − p²]/(2M) = q²/(2M) + q p_z/M,

where M is the nucleon mass and p_z the component of p along q′. Fixed ω therefore means fixed p_z = Mω/q − q/2. In that plane the occupied protons fill a disc of area π(k_F²−p_z²), and the blocked ones a disc of area π[k_F²−(p_z+q)²]. The difference is

π(2qp_z+q²) = 2πMω.

The energy delta function contributes M/q, and division by the sphere volume 4πk_F³/3 gives

S(q,ω) = 3M²ω/(2k_F³q).

This holds while both discs exist, up to ω = qk_F/M − q²/(2M). Beyond that S falls to zero at qk_F/M + q²/(2M). For small q/k_F, extending the straight line to ω = qk_F/M and cutting it there keeps the leading total weight, because ∫S dω = 3q/(4k_F).

Now insert cq = E0 − ω in W. With β = k_F/(Mc), the upper limit follows from ω = β(E0−ω), so ω_m = βE0/(1+β). Then

W = [3M²/(2k_F³c)] ∫₀^ω_m (E0−ω) ω dω
 = [3M²/(2k_F³c)] (E0ω_m²/2 − ω_m³/3)
 = [3M²/(2k_F³c)] E0³β²(3+β)/[6(1+β)³].

Since M²β² = k_F²/c²,

W = E0³(3+β)/[4k_Fc³(1+β)³].

For β → 0 this becomes (E0/c)² times the allowed fraction 3E0/(4k_Fc). Finite β lowers W in two ways. Part of the energy goes to the nucleons, which lowers q. In addition, ω depends on q, so for a single proton c∫q² δ(E0−cq−ω) dq = q²/[1+(p_z+q)/(Mc)]. Each allowed transition thus carries a recoil factor, which is below one because p_z + q > 0 whenever ω > 0.

**Free decay**

Let p, e, k and k′ be the four-momenta of the muon, electron, muon neutrino and electron antineutrino, with metric (+,−,−,−). The electron mass is neglected. In the muon trace the mass term vanishes, since (1+γ5)(1−γ5) = 0, and

Tr[k̸γ^μ(1−γ5)(p̸+mc)γ^ν(1−γ5)] = 8[k^μp^ν + k^νp^μ − g^μν k·p ± iε^αμβν k_αp_β].

The electron trace has the same form with k → e and p → k′, and the same sign. The product of the symmetric parts is 2(k·e)(p·k′) + 2(k·k′)(p·e). The identity ε^αμβν ε_α′μβ′ν = −2(δ^α_α′ δ^β_β′ − δ^α_β′ δ^β_α′) makes the antisymmetric product 2(k·e)(p·k′) − 2(k·k′)(p·e). Their sum is 4(k·e)(p·k′). With the factors 8² from the traces, 1/2 from the spin average and G²/2 from the coupling, the squared amplitude is 64G²(k·e)(p·k′).

States normalized to one particle bring a factor 1/(2p₀) for each of the four particles, with p₀ = mc for the muon. The energy delta function brings 1/c. Therefore

Λ0 = [4G²/(mc²(2π)⁵)] ∫ (d³k′/k′₀)(p·k′) ∫ [d³e d³k/(e₀k₀)] (k·e) δ⁴(Q−e−k),  Q = p − k′.

For massless particles k·e = Q²/2. In the rest frame of Q the remaining integral is 4π∫δ(Q₀−2e₀)de₀ = 2π, so the inner integral is πQ². Writing κ = k′₀, we have p·k′ = mcκ and Q² = mc(mc−2κ), and the outer integral is

4π²m²c² ∫₀^(mc/2) κ²(mc−2κ) dκ = 4π²m²c² (mc)⁴(1/24 − 1/32) = 4π²(mc)⁶/96.

Hence

Λ0 = G²m⁵c⁴/(192π³).

Dividing Λc by this, with I = Zeff⁴m_r³/π, cancels G² and gives the ratio stated at the start: 192π³/(2π·π) = 96π, and the three powers of 1/c not absorbed in W/(mc)² are α³.

**Magnesium**

Take Z = 12, A = 24, r0 = 1.3×10⁻⁵ Å and Δ = 6×10⁶ eV, the last two being rounded model inputs. Then a = 2.571×10⁻³ Å and R = 3.75×10⁻⁵ Å, so

x = 12 × 3.75×10⁻⁵/2.571×10⁻³ = 0.175.

The first-order formula gives Zeff⁴/Z⁴ = 0.640. Solving the radial Schrödinger equation for the sphere, by diagonalization in a Gaussian basis, gives 0.667. Thus Zeff = 12 × 0.667^(1/4) = 10.85. The muon is inside the nucleus with a probability of only 0.48%.

The same solution gives B = 3.95×10⁵ eV. With mc² = 1.0566×10⁸ eV, E0 = 9.93×10⁷ eV. The Fermi momentum is ck_F = 2.31×10⁸ eV and the nucleon rest energy 9.39×10⁸ eV, so β = 0.246. The closed formula gives

c²W = 1.774×10¹⁵ eV²,  W/(mc)² = 0.159.

Summing over a grid of proton momenta, with the full recoil energy, the recoil factor 1/[1+(p_z+q)/(Mc)] and the blocking condition for each, gives 1.745×10¹⁵ eV². The closed formula is 1.6% above this sum. The mean neutrino energy in the sum is 8.6×10⁷ eV, and at that momentum 28% of the transitions are allowed.

With (m_r/m)³ = 0.986,

Λc/Λ0 = 6.44×10⁻⁴ × 0.159 × 0.986 × 10.85⁴ ≈ 1.40.

The free decay width is 3.01×10⁻¹⁰ eV, or 4.57×10⁵ s⁻¹. The capture width is 4.2×10⁻¹⁰ eV, or 6.4×10⁵ s⁻¹. If the decay rate is taken as unchanged by binding, 58% of the muons are captured and the lifetime falls from 2.19×10⁻⁶ s to 0.91×10⁻⁶ s.

**Where the rates are equal**

Along A = 2Z the estimated ratio is 0.74 at Z = 10, 1.03 at Z = 11 and 1.40 at Z = 12. Treating Z as continuous, it equals one at Z = 10.9, where Zeff = 9.98. The envelope value, before rounding, was 9.7. Its coefficient 0.64 × 0.27 ≈ 0.17 omitted the recoil factor and the reduced mass, which together lower it by about 18%, but its rounded factors were themselves somewhat low, which offsets part of this. The full W/(mc)² · (m_r/m)³ is about 0.157, which raises the Zeff that is needed. Nuclear size then makes Z larger than Zeff.

If all final neutron states are declared free, with the energies otherwise treated alike, equality moves to Z = 7.1. Blocking therefore shifts the answer by nearly four units of Z.

Near the crossing the ratio grows as Z^3.5, not Z⁴. Most of the difference is nuclear size. Since x grows as Z^(4/3) and is 0.154 at the crossing, the first-order formula lowers the exponent by

(4/3)(72x/35)/(1−72x/35) ≈ 0.6,

compared with about 0.5 from the full solution.

Changing r0 from 1.2×10⁻⁵ to 1.4×10⁻⁵ Å moves the crossing from 11.2 to 10.6. Changing Δ from 4×10⁶ to 8×10⁶ eV moves it from 10.7 to 11.1. These shifts do not measure the error of the Fermi gas itself. For magnesium qR ≈ 1.6, which is not large, so the surface and the shell structure matter, and collective correlations are also absent. The measured capture rate in magnesium is roughly 5×10⁵ s⁻¹, so the estimate is too high by some 30%. An error of that size moves the crossing by a factor 1.3^(1/3.5) ≈ 1.08, or about 0.9 in Z. "Near 11" is thus as sharp a statement as this model supports.

A neutron excess raises the neutron Fermi momentum and blocks more transitions, so two nuclei with the same Zeff can have different capture rates. The Zeff⁴ law describes the muon's share of the rate; the nuclear response must be supplied separately.

Numerical values quoted here were computed with a short program.
